# Thermal screening wavevector of a two-dimensional electron sheet with parabolic bands

**Q.** You want one wavevector to describe how a channel one layer thick screens a charge. Field lines leave the sheet and run through the dielectrics. Why should the electrons in the plane give anything so simple?

**A.** Take the electrons as a sheet of zero thickness at $z=0$, with thick dielectrics of constants $\kappa_t$ above and $\kappa_b$ below. Put on the sheet a charge density $\sigma$ that varies in the plane as a wave of wavevector $q$. Outside the sheet there is no charge, so the potential obeys $\phi''=q^2\phi$. The solution that vanishes far away is $\phi(z)=\phi\,e^{-q|z|}$.

The normal displacement is $+\varepsilon_0\kappa_t q\phi$ just above the sheet and $-\varepsilon_0\kappa_b q\phi$ just below. Its jump equals $\sigma$:
$$\varepsilon_0(\kappa_t+\kappa_b)q\phi=\sigma\quad\Rightarrow\quad \phi=\frac{\sigma}{2\varepsilon_0\kappa q},\qquad \kappa=\frac{\kappa_t+\kappa_b}{2}.$$
The field outside the plane is thus fully counted. It produces the factor $1/q$ and the mean of the two constants.

**Q.** That is the bare potential. What do the electrons do?

**A.** They have charge $-e$, so a static potential $\phi$ shifts the band edge by $-e\phi$. In equilibrium the electrochemical potential is the same everywhere. Measured from the local band edge, the chemical potential therefore becomes $\mu+e\phi$. If $\phi$ is small and varies slowly, the density changes by
$$\delta n=\left(\frac{\partial n}{\partial\mu}\right)_T e\phi,\qquad \sigma_{\rm ind}=-e\,\delta n=-e^2\frac{\partial n}{\partial\mu}\,\phi .$$
The total charge is external plus induced, so
$$2\varepsilon_0\kappa q\,\phi=\sigma_{\rm ext}-e^2\frac{\partial n}{\partial\mu}\phi .$$
Collecting the terms in $\phi$ gives
$$\phi=\frac{\sigma_{\rm ext}}{2\varepsilon_0\kappa\,(q+q_s)},\qquad q_s=\frac{e^2}{2\varepsilon_0\kappa}\frac{\partial n}{\partial\mu}.$$
This is a mean-field result: each electron responds to the average potential, and exchange and correlation are left out.

**Q.** You say the density is fixed by the gate, yet you differentiate it. Which is it?

**A.** The mean density is fixed. A wave with $q\neq0$ moves electrons from its troughs to its crests and averages to zero over the plane. The derivative describes this local redistribution and is evaluated at the fixed mean density.

**Q.** Then temperature enters through $\partial n/\partial\mu$. Why not just use the density of states at the Fermi energy?

**A.** That is right at zero temperature. To see what replaces it, count the states. For $E=\hbar^2k^2/2m$ and degeneracy $g$ (spin times equivalent valleys), the number of states per area inside a circle of radius $k$ is
$$g\,\frac{\pi k^2}{(2\pi)^2}=\frac{gk^2}{4\pi}=\frac{gm}{2\pi\hbar^2}E .$$
The density of states is the derivative with respect to $E$, the constant $D=gm/(2\pi\hbar^2)$. With energies measured from the band edge,
$$n=D\int_0^\infty\frac{dE}{e^{(E-\mu)/k_BT}+1}.$$
Multiply numerator and denominator by $e^{-(E-\mu)/k_BT}$. The integrand is then the derivative of $-k_BT\ln[1+e^{-(E-\mu)/k_BT}]$. This function vanishes at the upper limit, so
$$n=Dk_BT\ln\!\left(1+e^{\mu/k_BT}\right).$$
Differentiating at fixed $T$,
$$\frac{\partial n}{\partial\mu}=D\,\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}=\frac{D}{1+e^{-\mu/k_BT}} .$$
The fraction multiplying $D$ is the Fermi occupation of the state at $E=0$. Because $D$ is constant, raising $\mu$ is equivalent to sliding the whole distribution upward. The number gained is set by the occupation at the band bottom.

**Q.** This contains $\mu$, which itself moves with temperature. I know the density, not $\mu$.

**A.** Define $E_F$ by the density. At zero temperature the states are filled up to $E_F$, so $n=DE_F$, or $E_F=n/D$. We keep this $E_F$ at every temperature. Equating the two expressions for $n$ gives
$$\frac{E_F}{k_BT}=\ln\!\left(1+e^{\mu/k_BT}\right)\quad\Rightarrow\quad e^{\mu/k_BT}=e^{E_F/k_BT}-1 .$$
Insert this in the occupation:
$$\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}=\frac{e^{E_F/k_BT}-1}{e^{E_F/k_BT}}=1-e^{-E_F/k_BT}.$$
Hence
$$q_s(T)=q_{TF}\left(1-e^{-E_F/k_BT}\right),\qquad q_{TF}=\frac{e^2D}{2\varepsilon_0\kappa}=\frac{gme^2}{4\pi\varepsilon_0\kappa\hbar^2}.$$

**Q.** May I put the actual chemical potential in that exponential?

**A.** No. In terms of $\mu$ the factor is $1/(1+e^{-\mu/k_BT})$, a different function. In the example below, $\mu=-13.7$ meV and $k_BT=25.9$ meV. The correct factor is 0.371, whereas $1-e^{-\mu/k_BT}$ is $-0.70$, which would give a negative screening wavevector.

**Q.** A hot, dilute gas should know nothing of Fermi energies. Does your formula forget them?

**A.** Let $x=E_F/k_BT$. For small $x$, $1-e^{-x}=x-x^2/2+\dots$, so
$$q_s=q_{TF}\,x\left(1-\frac{x}{2}+\dots\right).$$
The prefactor is
$$q_{TF}\frac{E_F}{k_BT}=\frac{e^2D}{2\varepsilon_0\kappa}\,\frac{n}{Dk_BT}=\frac{e^2n}{2\varepsilon_0\kappa k_BT}\equiv q_D .$$
This is the two-dimensional Debye wavevector. $D$ has cancelled, and with it mass and degeneracy. The reason is that a Boltzmann gas has $n\propto e^{\mu/k_BT}$, hence $\partial n/\partial\mu=n/k_BT$ whatever the prefactor. The band returns in the first correction, $-x/2$.

In the cold limit $e^{-x}\to0$ and $q_s\to q_{TF}$, which does not depend on density: adding electrons raises $E_F$ but leaves $D$ unchanged. Both limits lie above the true curve. First, $1-e^{-x}<1$. Second, $1-e^{-x}=\int_0^x e^{-s}ds<x$, since the integrand is below one. So $q_s$ is smaller than $q_{TF}$ and smaller than $q_D$ at any nonzero temperature and density.

**Q.** Give me a channel in which neither limit will do.

**A.** Take monolayer MoS₂ between HfO₂ layers, with rough typical parameters: $m=0.5\,m_0$, $g=2\times2=4$, $\kappa=18$, $n=5\times10^{12}$ cm⁻² and $T=300$ K. The density of states is $D=4.18\times10^{14}$ eV⁻¹cm⁻², so
$$E_F=\frac{5\times10^{12}}{4.18\times10^{14}}\ \text{eV}=12.0\ \text{meV},\qquad \frac{E_F}{k_BT}=\frac{11.97}{25.85}=0.463 .$$
With $e^2/4\pi\varepsilon_0=1.44$ eV nm and $D=4.18$ eV⁻¹nm⁻², $q_{TF}=2\pi\times1.44\times4.18/18=2.10$ nm⁻¹. Then
$$q_s=2.10\times(1-e^{-0.463})=2.10\times0.371=0.78\ \text{nm}^{-1},$$
or $7.8\times10^6$ cm⁻¹. The Debye value is $2.10\times0.463=0.97$ nm⁻¹, which is 25% above $q_s$. The zero-temperature value is 2.7 times $q_s$.

At the same density, $q_s$ is 1.75 nm⁻¹ at 77 K and 0.62 nm⁻¹ at 400 K. With temperature held at 300 K, raising the density from $10^{12}$ to $2\times10^{13}$ cm⁻² raises $q_s$ from 0.19 to 1.77 nm⁻¹. That is a factor of 9.5 for twenty times the density, because the bottom of the band is filling up. The Debye formula would give the full factor of twenty.

**Q.** So the field of an impurity dies off exponentially over $1/q_s=1.3$ nm?

**A.** It does not. For a point charge $Ze$ in the plane, adding the Fourier waves gives
$$\phi(r)=\frac{Ze}{4\pi\varepsilon_0\kappa}\int_0^\infty\frac{q\,J_0(qr)}{q+q_s}\,dq .$$
Large $r$ is governed by small $q$, where $q/(q+q_s)=q/q_s-q^2/q_s^2+\dots$ The needed integrals follow from
$$\int_0^\infty e^{-sq}J_0(qr)\,dq=(s^2+r^2)^{-1/2}$$
by differentiating with respect to $s$ and then letting $s\to0$. Minus the first derivative is $s(s^2+r^2)^{-3/2}\to0$, so the term in $q$ gives nothing. The second derivative tends to $-1/r^3$, so the term in $-q^2/q_s^2$ gives
$$\phi(r)\to\frac{Ze}{4\pi\varepsilon_0\kappa}\,\frac{1}{q_s^2r^3}.$$
The power law survives because field lines can pass through the dielectric, where there are no mobile electrons. The length $1/q_s$ sets the scale of the crossover from $1/r$ to this tail, but the crossover is slow: at $r=1/q_s$ the potential is only about a quarter of the tail formula. The tail also requires $r$ well below the distance to any metal gate. With gates 10 nm away, the two conditions conflict and the $1/r^3$ law never fully develops.

**Q.** You assumed a slowly varying potential. Scattering electrons exchange wavevectors comparable to their own. What is left of $q_s$ then?

**A.** Replace the local argument by first-order perturbation theory. A potential energy $Ue^{i\mathbf q\cdot\mathbf r}$ plus its conjugate mixes $\mathbf k$ with $\mathbf k\pm\mathbf q$. The resulting density wave has amplitude
$$\delta n_q=gU\int\!\frac{d^2k}{(2\pi)^2}f_k\left[\frac{1}{E_k-E_{\mathbf k+\mathbf q}}+\frac{1}{E_k-E_{\mathbf k-\mathbf q}}\right].$$
The two terms are equal, as $\mathbf k\to-\mathbf k$ shows. With $\Pi=-\delta n_q/U$,
$$\Pi(q)=2g\,\frac{2m}{\hbar^2}\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k}{q^2+2kq\cos\theta},$$
taken as a principal value.

For the angle, set $t=\tan(\theta/2)$, $a=q^2$ and $b=2kq$. The angular integral becomes $\int_{-\infty}^{\infty}2\,dt/[(a+b)+(a-b)t^2]$. For $a>b$ it equals $2\pi/\sqrt{a^2-b^2}$. For $a<b$ the antiderivative is a logarithm that vanishes at both ends, so the principal value is zero. Only states with $k<q/2$ contribute:
$$\Pi(q)=4D\int_0^{q/2}\frac{k\,f_k\,dk}{q\sqrt{q^2-4k^2}} .$$
With $k=(q/2)\sin t$, the numerator $k\,dk$ is $(q^2/4)\sin t\cos t\,dt$ and the denominator is $q^2\cos t$. Thus
$$\Pi(q)=D\int_0^{\pi/2}\sin t\; f\!\left(\tfrac q2\sin t\right)dt .$$
As $q\to0$ this returns $D$ times the occupation of the band bottom, as before. At larger $q$ it samples less occupied states and falls. In the example the thermal wavevector is $k_{th}=\sqrt{2mk_BT}/\hbar=0.58$ nm⁻¹. The ratio $\Pi(q)/\Pi(0)$ is 0.90 at $q=k_{th}$ and 0.64 at $2k_{th}$.

**Q.** And the layer is not a mathematical plane. It has its own dielectric constants.

**A.** Give it thickness $d=0.65$ nm and rough constants $\epsilon_\parallel=15$ in the plane and $\epsilon_\perp=6$ normal to it, with the electrons at the midplane. Inside, $\epsilon_\perp\phi''=\epsilon_\parallel q^2\phi$, so the decay constant is $Q=q\sqrt{\epsilon_\parallel/\epsilon_\perp}$. For $0<z<d/2$ write
$$\phi=A\left(e^{-Qz}+Re^{-Qd}e^{Qz}\right).$$
Put $\epsilon_g=\sqrt{\epsilon_\parallel\epsilon_\perp}$, so that $\epsilon_\perp Q=\epsilon_g q$. Continuity of potential and displacement at $z=d/2$ requires $\epsilon_g(1-R)=\kappa(1+R)$, hence $R=(\epsilon_g-\kappa)/(\epsilon_g+\kappa)$. The displacement jump at $z=0$ then replaces $\kappa$ in the bare term by
$$\kappa_{\rm eff}(q)=\epsilon_g\,\frac{1-Re^{-Qd}}{1+Re^{-Qd}} .$$
At $q\to0$ this is $\kappa$, so $q_s$ itself is untouched. At $k_{th}$ it is 13.4, since short waves feel more of the layer and less of the HfO₂. With both corrections the denominator $\kappa(q+q_s)$ changes from
$$18(0.5825+0.7782)=24.5\ \text{nm}^{-1}$$
to
$$13.38\times0.5825+18\times0.7782\times0.898=20.4\ \text{nm}^{-1}.$$
The screened interaction is 20% stronger than the simple formula says at that $q$, and 57% stronger at $2k_{th}$. These are Fourier components, not values in real space. The $q=0$ component, which is the integral of the potential over the plane, is unchanged, while very close to the charge the potential grows by $\kappa/\epsilon_g=1.9$. It must therefore be weaker elsewhere, and at 1, 2, 3 and 5 nm it lies below the simple formula.

**Q.** Which of your assumptions does a real MoS₂ transistor strain most?

**A.** The mass and the dielectric constants used here are rough. Replacing one HfO₂ layer by a low-κ oxide or air lowers $\kappa$ and raises $q_s$ as $1/\kappa$ at fixed density and temperature. At each wavevector the impurity potential nevertheless grows: in $\kappa q+\kappa q_s$ the second term does not depend on $\kappa$, and the first one shrinks. Farther from the impurity, here already at 2 nm, the opposite holds as long as the gates are left as they were, because there the larger $q_s$ outweighs the smaller $\kappa$. Without gates this is seen in the tail $1/(\kappa q_s^2r^3)$, which is proportional to $\kappa$.

Some omissions are small here. A spin splitting of 3 meV changes $q_s$ by $-0.04\%$. Six higher Q valleys, each with one spin state and a rough mass of $0.7\,m_0$, add 2.3% if they lie 0.1 eV up and 0.05% at 0.2 eV. Grounded gates at distance $h$ turn the decaying exponential into $\sinh q(h-|z|)$ and the bare $q$ into $q\coth qh$. For $h=10$ nm this is a change of 0.002% at $k_{th}$, though it grows as $q$ falls. The gates therefore matter far from an impurity: in the simple formula they lower its potential by 7% at 5 nm and by 30% at 10 nm.

Traps and disorder, which a real channel also has, are not estimated here. Of the effects that are, two more are not small. With $E_F<k_BT$, as here, linear response needs $|e\phi|\ll k_BT$, but in the simple formula the energy of an electron near a single in-plane charge reaches $k_BT$ at 0.96 nm (0.88 nm with $\Pi(q)$ and $\kappa_{\rm eff}(q)$ included). At that distance and closer in, linear response cannot be trusted. Mean field is also strained: at the typical distance $1/\sqrt{\pi n}=2.5$ nm, the Coulomb energy of two electrons is $1.2\,k_BT$.

**Q.** How far could that move your 0.78 nm⁻¹?

**A.** An indication comes from exchange, the tendency of electrons of like spin and valley to avoid one another. To first order in the unscreened interaction it adds to the free energy per area
$$F_x=-\frac g2\int d^2r\,\frac{e^2}{4\pi\varepsilon_0\kappa r}\,|\rho_1(r)|^2,\qquad \rho_1(r)=\int\!\frac{d^2k}{(2\pi)^2}f_k\,e^{i\mathbf k\cdot\mathbf r}.$$
Since $\mu=\partial F/\partial n$, the second derivative of $F_x$ adds to $\partial\mu/\partial n$. In the example it lowers $\partial\mu/\partial n$ by 34% of its mean-field value. Because $q_s\propto1/(\partial\mu/\partial n)$, this taken literally would raise $q_s$ by the factor $1/(1-0.34)\approx1.5$. It is not a corrected prediction, because screening of the exchange and correlation are missing. It also uses the uniform $\kappa$; with the layer's $\kappa_{\rm eff}(q)$ in the interaction the share rises to 45% and the factor to 1.8.

The value 0.78 nm⁻¹ is therefore the mean-field answer for these parameters, and interactions could change it by half or more. The numerical output lists the values behind this estimate.

## Table of computed values

```
INPUTS (rough typical values)
mass 0.5 m0; degeneracy 4; kappa 18
density 5.0e+12 cm^-2; temperature 300 K
gate distance 10 nm; layer 0.65 nm
layer constants: in-plane 15, normal 6
spin splitting 3 meV
Q valleys: 6, mass 0.7 m0, one spin each
MAIN RESULTS
density of states D = 4.177e+14 eV^-1 cm^-2
kT = 25.85 meV; EF = 11.97 meV
EF/kT = 0.4630; chemical potential = -13.69 meV
factor 1-exp(-EF/kT) = 0.3706
wrong factor 1-exp(-mu/kT) = -0.6983
q_TF = 2.0997 nm^-1
q_s = 0.7782 nm^-1 = 7.782e+06 cm^-1
Debye q_D = 0.9722 nm^-1; q_D/q_s = 1.2493
1/q_s = 1.285 nm
TEMPERATURE at the example density: T, factor, q_s
77 K: 0.8353, 1.7540 nm^-1
200 K: 0.5007, 1.0513 nm^-1
300 K: 0.3706, 0.7782 nm^-1
400 K: 0.2934, 0.6160 nm^-1
DENSITY at the example temperature: n, EF/kT, q_s, q_D
1e+12 cm^-2: 0.093, 0.1857 nm^-1, 0.1944 nm^-1
5e+12 cm^-2: 0.463, 0.7782 nm^-1, 0.9722 nm^-1
1e+13 cm^-2: 0.926, 1.2679 nm^-1, 1.9443 nm^-1
2e+13 cm^-2: 1.852, 1.7702 nm^-1, 3.8886 nm^-1
NEGLECTED EFFECTS
thermal wavevector k_th = 0.5825 nm^-1
q = 1 k_th: polarizability ratio 0.8981
  layer kappa 13.38; both: interaction +20.2 %
q = 2 k_th: polarizability ratio 0.6375
  layer kappa 11.44; both: interaction +57.1 %
gates, bare denominator at k_th: +0.0017 %
spin splitting: q_s changes -0.04 %
Q valleys at 0.1 eV: q_s changes +2.32 %
Q valleys at 0.2 eV: q_s changes +0.05 %
impurity energy equals kT at r = 0.962 nm
mean electron distance 1/sqrt(pi n) = 2.523 nm
Coulomb energy at that distance / kT = 1.226
bare exchange lowers dmu/dn by 33.9 %
```
